# Hafnium areal density from a backscattering peak, with its counting uncertainty

## Problem

A thin hafnium dioxide film on silicon is struck by singly charged helium ions of energy $E=2000$ keV. The beam makes an angle $\alpha=7^\circ$ with the film normal. A detector at the laboratory scattering angle $\theta=165^\circ$ covers a solid angle $\Omega=2.00$ msr. The collected charge, already corrected for detector dead time, is $Q=20.0\ \mu$C.

The window around the hafnium peak holds $G=14260$ counts. Side windows, with twice the total width of the peak window, hold $B=240$ counts and contain background alone. The background per channel is taken to be the same in all windows. The supplied Rutherford cross section per unit solid angle is $\sigma_R=6.946\times10^{-24}$ cm²/sr.

Find the number $N$ of hafnium atoms per unit area of film and its counting uncertainty. Then include independent standard uncertainties of 1.0% in $Q$ and 1.0% in $\Omega$, and decide whether the Rutherford cross section is good enough for this measurement.

## A tempting solution

The number of ions is

$$n=\frac{Q}{e}=1.2483\times10^{14}.$$

Each atom scatters into the detector as if it had the area $\sigma_R\Omega$, so one writes $G=n\Omega\sigma_R N$ and obtains

$$N=\frac{14260}{(1.2483\times10^{14})(2.00\times10^{-3})(6.946\times10^{-24})}\ \text{cm}^{-2}=8.22\times10^{15}\ \text{cm}^{-2}.$$

Since $\sqrt{14260}/14260=0.84\%$, the answer is reported as $(8.22\pm0.07)\times10^{15}$ cm⁻².

## Where it fails

The ion number is right, but three things are wrong even before the supplied cross section is questioned. The window count includes events that did not come from hafnium. The density found is the one met along the oblique beam, not the one along the film normal. The quoted error omits the uncertainty of the background, and it cannot stand for the whole uncertainty when $Q$ and $\Omega$ are also uncertain.

## The count and the oblique path

Let the film have thickness $t$ and $\nu$ hafnium atoms per unit volume, so that $N=\nu t$. A beam of cross-sectional area $S$ travels a length $t/\cos\alpha$ in the film and meets

$$\nu S\frac{t}{\cos\alpha}=\frac{SN}{\cos\alpha}$$

hafnium atoms. Each presents the area $\sigma\Omega$. If these areas do not overlap appreciably, the chance that one ion is scattered into the detector is their sum divided by $S$:

$$p=\frac{N\sigma\Omega}{\cos\alpha}.$$

The mean hafnium count is $np$. Replacing it by the measured net count $A$ gives

$$N=\frac{A\cos\alpha}{n\Omega\sigma},\qquad A=G-rB,$$

where $r=0.5$ is the ratio of the peak-window width to the side-window width. Full detection efficiency and single scattering in an amorphous film are assumed. Here

$$A=14260-0.5\times240=14140.$$

With $\sigma=\sigma_R$ and $\cos7^\circ=0.99255$,

$$N_R=\frac{14140\times0.99255}{(1.2483\times10^{14})(2.00\times10^{-3})(6.946\times10^{-24})}\ \text{cm}^{-2}=8.09\times10^{15}\ \text{cm}^{-2}.$$

The detection chance is $p=A/n=1.1\times10^{-10}$, so the areas $\sigma\Omega$ hardly overlap. This alone does not establish single scattering. The bare Coulomb area $N\pi b_i^2$, with the impact parameter $b_i$ derived below, gives a chance of about 1% for a deflection above $1^\circ$ in the film and 0.04% above $5^\circ$.

## The counting uncertainty

For $n$ independent ions, the number detected has variance $np(1-p)$. Because $p$ is tiny, this is very nearly the mean $np$, the Poisson result. Background counts are also taken as Poisson. The variances of $G$ and $B$ are therefore estimated by the counts themselves. The windows are independent, and multiplying $B$ by $r$ multiplies its variance by $r^2$:

$$u^2(A)=G+r^2B=14260+0.25\times240=14320.$$

Thus $u(A)=119.7$, and

$$\frac{u_{\rm count}(N)}{N}=\frac{\sqrt{G+r^2B}}{A}=\frac{119.7}{14140}=0.846\%.$$

The Rutherford answer with its counting uncertainty is

$$N_R=(8.09\pm0.07)\times10^{15}\ \text{cm}^{-2}.$$

The background hardly changes the error here, but that is special to a strong peak. Write $b=rB$ for the estimated background. Since $G=A+b$ and $r^2B=rb$,

$$\frac{u(A)}{A}=\frac{\sqrt{A+(1+r)b}}{A}.$$

For $b\ll A$ this tends to $1/\sqrt A$. For $b\gg A$ it tends to $\sqrt{(1+r)b}/A$, so a weak peak can have a large relative error even when its window contains many counts.

For small errors, taking the logarithm of the formula for $N$ gives

$$\frac{\delta N}{N}=\frac{\delta A}{A}-\frac{\delta Q}{Q}-\frac{\delta\Omega}{\Omega}.$$

When this is squared and averaged, the cross terms vanish because the errors are independent. The total is

$$\frac{u(N)}{N}=\sqrt{(0.846\%)^2+(1.0\%)^2+(1.0\%)^2}=1.65\%,$$

or $0.13\times10^{15}$ cm⁻². Longer counting reduces the first term alone. With the other two fixed, the total cannot fall below $\sqrt2\,\%\approx1.4\%$.

## What the supplied cross section assumes

Let $k=Z_1Z_2e^2$ in Gaussian units, with $Z_1=2$ and $Z_2=72$. The relative motion has reduced mass $\mu$, initial speed $v$ and impact parameter $b_i$. Measure the polar angle $\varphi$ from the symmetry axis of the orbit. Angular momentum conservation reads $\mu r^2|\dot\varphi|=\mu vb_i$, so $dt/r^2=d\varphi/(vb_i)$ when $\varphi$ is taken to increase. The momentum change along the axis, for a centre-of-mass deflection $\theta_c$, is

$$2\mu v\sin\frac{\theta_c}{2}=\int\frac{k}{r^2}\cos\varphi\,dt=\frac{k}{vb_i}\int_{-(\pi-\theta_c)/2}^{(\pi-\theta_c)/2}\cos\varphi\,d\varphi=\frac{2k}{vb_i}\cos\frac{\theta_c}{2}.$$

With $E_{cm}=\mu v^2/2$, this gives $b_i=(k/2E_{cm})\cot(\theta_c/2)$. Ions in the ring $2\pi b_i\,db_i$ go into the solid angle $2\pi\sin\theta_c\,d\theta_c$, hence

$$\sigma_c=\frac{b_i}{\sin\theta_c}\left|\frac{db_i}{d\theta_c}\right|=\frac{k}{4E_{cm}\sin^2(\theta_c/2)}\cdot\frac{k}{4E_{cm}\sin^2(\theta_c/2)}=\left(\frac{k}{4E_{cm}}\right)^2\frac1{\sin^4(\theta_c/2)}.$$

The detector angle is a laboratory angle. Let $q=M_1/M_2<1$ be the ratio of projectile to target mass; then $E_{cm}=E/(1+q)$. In units of the ion's centre-of-mass speed $v/(1+q)$, the centre of mass itself moves at speed $q$. If $w$ is the final laboratory speed in these units,

$$w\cos\theta=q+\cos\theta_c,\qquad w\sin\theta=\sin\theta_c.$$

Eliminating $\theta_c$ gives $w^2-2qw\cos\theta+q^2-1=0$. Its positive root is

$$w=s+q\cos\theta,\qquad s=\sqrt{1-q^2\sin^2\theta}.$$

Now put $c=\cos\theta$. Since $ds/dc=q^2c/s$, we have $dw/dc=qw/s$. With $\cos\theta_c=wc-q$, the ratio of solid angles is

$$\frac{d\cos\theta_c}{dc}=w+\frac{cqw}{s}=\frac{w^2}{s}.$$

Also $\sin^2(\theta_c/2)=(1+q-wc)/2$. Therefore

$$\sigma_R=\left(\frac{k}{4E}\right)^2\frac{4}{s}\left[\frac{(1+q)w}{1+q-wc}\right]^2.$$

To simplify the bracket, use $1+q-wc=1+q\sin^2\theta-sc$ and $1-s^2=q^2\sin^2\theta$:

$$\begin{aligned}(s+c)(1+q-wc)&=s\sin^2\theta+c(1-s^2)+q(s+c)\sin^2\theta\\&=\sin^2\theta\,[s+q^2c+qs+qc]\\&=(1+q)w\sin^2\theta.\end{aligned}$$

The bracket is thus $(s+c)/\sin^2\theta$, and

$$\sigma_R=\left(\frac{k}{4E}\right)^2\frac{4(s+\cos\theta)^2}{s\sin^4\theta}.$$

For a very heavy target, $q\to0$ and $s\to1$, and the angular factor becomes $1/\sin^4(\theta/2)$, as for a fixed nucleus. Here $k=207.355$ eV nm and $q=0.022425$, which reproduce the supplied $\sigma_R$.

The same speed $w$ gives the fraction of energy kept by the ion, $K=[w/(1+q)]^2$. Surface signals lie at 1831 keV for hafnium, 1138 keV for silicon and 732 keV for oxygen. A detector that resolves these separations can count hafnium in its own window.

## Is the bare nucleus good enough?

The atom's electrons lower the repulsive potential energy. Close to the nucleus it is approximately $k/r-V_1$, with constant $V_1$. There the ion follows a Coulomb orbit of energy $E'=E_{cm}+V_1$. If little deflection occurs farther out, conservation of angular momentum relates the true impact parameter $b_i$ to that of the inner orbit, $b_i'$:

$$b_i\sqrt{E_{cm}}=b_i'\sqrt{E'}.$$

Areas $b_i^2$ are larger than $b_i'^2$ by $E'/E_{cm}$, while the Coulomb cross section at $E'$ is smaller by $(E_{cm}/E')^2$. Hence

$$\frac{\sigma}{\sigma_R}=\frac{E'}{E_{cm}}\left(\frac{E_{cm}}{E'}\right)^2=\frac1{1+V_1/E_{cm}}.$$

The elastic conversion of angles is unchanged, so the ratio holds in the laboratory too.

The Thomas-Fermi model estimates $V_1$. Electrons fill momentum states up to $p_F^2/2m=e\Phi$, where $\Phi$ is the electrostatic potential, so their density is $(2me\Phi)^{3/2}/(3\pi^2\hbar^3)$. Put $\Phi=(Z_2e/r)\phi(x)$ and $r=ax$ into Poisson's equation:

$$\frac{Z_2e}{a^3x}\phi''=\frac{4\pi e}{3\pi^2\hbar^3}\left(\frac{2me^2Z_2\phi}{ax}\right)^{3/2}.$$

Choosing $a$ to remove the constants gives

$$\phi''=\frac{\phi^{3/2}}{\sqrt x},\qquad a=\frac12\left(\frac{3\pi}{4}\right)^{2/3}\frac{\hbar^2}{me^2Z_2^{1/3}}=0.01126\ \text{nm}.$$

A neutral atom requires $\phi(0)=1$ and $\phi\to0$ far away. Numerical solution by collocation, with $\phi=0$ imposed at $x=144$, gives $\phi'(0)=-1.588$. Near the nucleus $\phi\approx1-1.588\,r/a$, so

$$V_1=\frac{1.588\,k}{a}=29.2\ \text{keV},\qquad \frac{V_1}{E_{cm}}=\frac{29.2}{1956}=1.5\%.$$

This exceeds the counting uncertainty and is nearly as large as the total uncertainty of 1.65%. It is also a shift of known sign and approximate size, which repeated measurements would not average away. The bare Rutherford cross section is therefore not good enough here, and the correction should be made:

$$N=N_R\left(1+\frac{V_1}{E_{cm}}\right)=8.21\times10^{15}\ \text{cm}^{-2},$$

with a counting uncertainty of $0.07\times10^{15}$ cm⁻² and a total of $0.14\times10^{15}$ cm⁻² from counts, charge and solid angle.

Numerical integration of the orbits in the full Thomas-Fermi potential gives $\sigma/\sigma_R=0.98535$, against $0.98527$ from the constant shift. The atomic model matters more. Summing $(e^2/a_0)(Z_2-S)/n_*^2$ over the electrons, with Slater's screening constants $S$ and effective quantum numbers $n_*$ and the Bohr radius $a_0$, then multiplying by $Z_1$, gives $V_1=25.5$ keV and a correction of 1.3%. Both estimates are nonrelativistic; their 0.2% difference indicates the model dependence but does not bound the error. The Slater value gives $N=8.20\times10^{15}$ cm⁻², so the last digit of $8.21$ depends on the atomic model.

The tempting value, $8.22\times10^{15}$ cm⁻², now looks almost right. This is an accident. Ignoring background raised it by 0.85% and ignoring tilt by 0.75%, which together nearly equal the omitted screening correction. With the same counts at a tilt of $15^\circ$, the tempting value would be 2.9% above the corrected one.

## Reading the result for a gate film

Each HfO₂ unit contains one hafnium atom. A rough film density of $2.8\times10^{22}$ units/cm³ turns the corrected $N$ into a thickness of about 2.9 nm, in the range of thin gate dielectrics. An error in that assumed density changes the thickness, not $N$. The assumption that moves $N$ most among the effects sized here is the bare nucleus, by 1.5%. With a rough stopping cross section of $2\times10^{-13}$ eV cm² per HfO₂ unit, the ion loses about 1.7 keV across the film. Averaging $1/E^2$ over depth then raises the cross section by 0.08%. Averaging over a circular detector opening raises it by 0.02%, and relativistic corrections to the ion's orbit are expected to be no larger than about $v^2/c^2=0.1\%$; relativity in the hafnium electrons acts separately, through $V_1$, and is not sized here. The head-on closest approach, $k/E_{cm}=106$ fm, is far above a rough nuclear contact distance of 9 fm and the reduced wavelength of 1.65 fm, which supports the use of a classical Coulomb orbit. A crystalline film aligned with the beam would break the assumption of randomly placed atoms, and this calculation does not size that error.
